COMMON-ANION MOLTEN SALT MIXTURE: INTERNAL MOBILITIES AND CELL EMF

1. RESULT

A melt of AX and BX contains the monovalent ions A⁺, B⁺ and X⁻. With b_A and b_B the cation mobilities relative to the anion, and

   b̄ = x_A b_A + x_B b_B,

the conductivity, the transport number of B⁺ relative to the anion, and the EMF of a concentration cell with electrodes reversible to A⁺ are

   κ = F b̄ / V_m
   t_B = x_B b_B / b̄
   F dU = (t_B/x_B) dμ_AX = (b_B/b̄) dμ_AX.

If b_A = b_B, the last line becomes F dU = dμ_AX.


2. PREMISES AND CONVENTIONS

Composition. x_A and x_B are the mole fractions of the salts AX and BX, so x_A + x_B = 1. V_m is the volume of melt per mole of AX and BX together. The concentrations are therefore

   c_A = x_A/V_m,   c_B = x_B/V_m,   c_X = 1/V_m = c_A + c_B.

The last equality is also the condition of electroneutrality.

Conditions. Temperature and pressure are uniform, there is no magnetic field, and everything varies along one coordinate z. A prime means d/dz. Local equilibrium holds, and the fluxes are linear in the driving forces.

Potentials. η_i is the electrochemical potential of ion i per mole. The chemical potentials of the neutral salts are

   μ_AX = η_A + η_X,   μ_BX = η_B + η_X.

Velocities. v_i is the mean velocity of ion i. The fluxes relative to the anion are

   J_A = c_A (v_A − v_X),   J_B = c_B (v_B − v_X).

Cell. Electrode I touches melt of composition I, electrode II touches melt of composition II, and a continuous composition profile joins the two. U is the electric potential of electrode II minus that of electrode I, measured at zero current between leads of the same metal.


3. CONDUCTIVITY AND TRANSPORT NUMBERS

The current density is the sum of the charge fluxes:

   i = F (c_A v_A + c_B v_B − c_X v_X).

Inserting c_X = c_A + c_B gives

   i = F [c_A (v_A − v_X) + c_B (v_B − v_X)] = F (J_A + J_B).

The current thus depends on the two cation velocities relative to the anion, whatever frame the velocities are measured in.

In melt of uniform composition μ_AX and μ_BX do not vary with z. Then η_A′ = −η_X′ = η_B′, and both cations feel the same force. This common force defines the field E:

   η_A′ = η_B′ = −F E   (uniform composition).

The internal mobilities are defined in this situation by

   v_A − v_X = b_A E,   v_B − v_X = b_B E.

Inserting them into the current gives

   i = F (c_A b_A + c_B b_B) E = (F/V_m)(x_A b_A + x_B b_B) E.

Since κ = i/E, this is κ = F b̄/V_m.

The share of each cation in this current is its transport number relative to the anion:

   t_A = x_A b_A/b̄,   t_B = x_B b_B/b̄,   t_A + t_B = 1.

The anion has transport number zero in this frame, because its velocity there is zero.


4. FORCES AND FLUXES IN A COMPOSITION GRADIENT

The Gibbs–Duhem equation at constant temperature and pressure reads

   c_A μ_AX′ + c_B μ_BX′ = 0.

Writing the salt potentials as sums of ion potentials, and using c_A + c_B = c_X, turns it into

   c_A η_A′ + c_B η_B′ + c_X η_X′ = 0.   (GD)

The rate of dissipation per volume is

   Tσ = −(c_A v_A η_A′ + c_B v_B η_B′ + c_X v_X η_X′).

Adding v_X times the left side of (GD), which is zero, removes the anion term:

   Tσ = −J_A η_A′ − J_B η_B′.

Two independent fluxes now stand beside two independent forces. The linear laws are

   J_A = −L_AA η_A′ − L_AB η_B′
   J_B = −L_BA η_A′ − L_BB η_B′,

and Onsager's reciprocal relation gives L_AB = L_BA. The matrix L is taken as positive definite, so that any non-zero force dissipates.

The coefficients connect to the mobilities through the uniform melt of section 3. With η_A′ = η_B′ = −F E the linear laws give

   J_A = (L_AA + L_AB) F E,   J_B = (L_BA + L_BB) F E.

Comparison with J_A = c_A b_A E and J_B = c_B b_B E yields

   L_AA + L_AB = c_A b_A/F,   L_BA + L_BB = c_B b_B/F.   (M)

The sum of all four coefficients is b̄/(F V_m). It is positive because L is positive definite, so b̄ > 0 and division by b̄ is allowed.


5. THE CONDITION OF ZERO CURRENT

At zero current J_A + J_B = 0. Adding the two linear laws gives

   (L_AA + L_BA) η_A′ + (L_AB + L_BB) η_B′ = 0.

These brackets are column sums of L, whereas (M) contains row sums. The reciprocal relation makes them equal, so (M) may be inserted:

   c_A b_A η_A′ + c_B b_B η_B′ = 0.

Division by b̄/V_m gives

   t_A η_A′ + t_B η_B′ = 0.   (Z)

Transport numbers defined in a uniform melt under a field thereby fix the potentials in a non-uniform melt without current. The individual fluxes J_A and J_B need not vanish; they are equal and opposite, which is interdiffusion of the cations.

Replacing t_A by 1 − t_B in (Z) gives

   η_A′ = t_B (η_A′ − η_B′).

The anion potential cancels in the difference of the salt potentials, so η_A − η_B = μ_AX − μ_BX. Hence

   dη_A = t_B (dμ_AX − dμ_BX).

For x_B > 0 the Gibbs–Duhem equation gives dμ_BX = −(x_A/x_B) dμ_AX. Therefore

   dμ_AX − dμ_BX = (1 + x_A/x_B) dμ_AX = dμ_AX/x_B,

and

   dη_A = (t_B/x_B) dμ_AX.   (1)


6. FROM THE ION POTENTIAL TO THE EMF

Each electrode exchanges A⁺ with the melt, and the reaction

   A(electrode) ⇌ A⁺(melt) + e⁻(electrode)

is at equilibrium:

   μ_A = η_A + η_e.

Both electrodes hold A at the same chemical potential μ_A. Subtracting the condition at I from that at II gives

   η_A(II) − η_A(I) = −[η_e(II) − η_e(I)].

Between leads of the same metal, the electron potentials differ by −F times the electric potential difference. So

   F U = η_A(II) − η_A(I).

For neighbouring compositions this is F dU = dη_A, and (1) gives the result:

   F dU = (t_B/x_B) dμ_AX = (b_B/b̄) dμ_AX.   (2)

For a finite difference,

   F U = ∫ from I to II of (b_B/b̄) dμ_AX.

At fixed temperature and pressure b_A, b_B and μ_AX are functions of x_B. The integral can then be taken over x_B, and U depends on the two end compositions and not on the shape of the profile between them.


7. EQUAL MOBILITIES, AND THE DEPARTURE FROM THEM

If b_A = b_B, then b̄ = b_B because x_A + x_B = 1. Equation (2) reduces to F dU = dμ_AX.

For unequal mobilities, b̄ − b_B = x_A (b_A − b_B), so

   b_B/b̄ = 1 − x_A (b_A − b_B)/b̄.   (3)

The second term carries the whole effect of unequal mobilities. It also gives the anion potential, since dη_X = dμ_AX − dη_A:

   dη_X = [x_A (b_A − b_B)/b̄] dμ_AX.

With equal internal mobilities the electrochemical potential of the anion is uniform throughout the cell, even though the composition is not.


8. CHECK BY COUNTING CHARGE

The same result follows from a balance of moles. Let two large reservoirs I and II differ by an infinitesimal composition step, and let one mole of charge pass through the melt from I to II. Interdiffusion that runs without current is left out of the balance. The dividing plane moves with the anions.

• At I, one mole of A⁺ enters the melt from the electrode. Across the plane, t_A moles of A⁺ and t_B moles of B⁺ leave.
• Reservoir I therefore gains 1 − t_A = t_B moles of AX and loses t_B moles of BX.
• Reservoir II loses t_B moles of AX and gains t_B moles of BX.

The metal A lost at I and gained at II has the same chemical potential at both places. The change in Gibbs energy is

   ΔG = −t_B (dμ_AX − dμ_BX) = −(t_B/x_B) dμ_AX.

Electrons arrive at II through the outer circuit, so the electrical work delivered is F dU = −ΔG. This is equation (2), including its sign.


9. NEAR A MOBILITY CROSSOVER

Let the two mobilities be equal, with value b₀, at x_B = x₀. Put y = x_B − x₀ and describe the neighbourhood by the linear model

   b_A = b₀ (1 − p y),   b_B = b₀ (1 − q y),   s = p − q > 0.

Then b_A − b_B = −s b₀ y, so A⁺ is the faster cation for y < 0 and B⁺ for y > 0. The mean mobility is

   b̄/b₀ = (1 − x₀ − y)(1 − p y) + (x₀ + y)(1 − q y)
        = 1 − m y + s y²,   with m = p − s x₀.

Let the salts mix ideally, μ_AX = μ_AX° + RT ln x_A. Then dμ_AX = −RT dy/x_A, and (2) with (3) becomes

   F dU/(RT) = −dy/x_A − s y dy/(1 − m y + s y²).

Place electrode I at the crossover, y = 0, and electrode II at y = δ. Integration gives

   F U/(RT) = ln[(1 − x₀ − δ)/(1 − x₀)] + K(δ),   (4)

   K(δ) = −∫ from 0 to δ of s y dy/(1 − m y + s y²).

The logarithm is the equal-mobility EMF. At y = 0 the integrand s y/(1 − m y + s y²) vanishes and has slope s, so

   K(δ) = −s δ²/2 + terms of order δ³.

The mobility difference is of first order in the distance from the crossover, but its effect on the EMF is of second order. In a cell whose ends lie at −δ and +δ even this second-order term cancels, since K(δ) and K(−δ) share it.

For m² < 4s the integral has a closed form. Put Q = 1 − m y + s y² and D = √(4s − m²). The numerator splits as

   s y = (2 s y − m)/2 + m/2.

The first part over Q integrates to ½ ln Q. For the second, 4 s Q = D² + (2 s y − m)², so the integral of 1/Q is (2/D) arctan[(2 s y − m)/D]. Between the limits,

   K(δ) = −½ ln(1 − m δ + s δ²)
          − (m/D) {arctan[(2 s δ − m)/D] + arctan(m/D)}.   (5)


10. NUMERICAL ILLUSTRATION: A MODEL LiBr–KBr MELT

Take A = Li, B = K and X = Br, in a liquid at 1000 K with electrodes assumed reversible to Li⁺. Ideal mixing and the linear mobilities of section 9 are assumed, with these assumed parameters:

   crossover composition   x₀ = 0.4
   mobility at crossover   b₀ = 5 × 10⁻⁴ cm²/(V s)
   slopes                  p = 1.5, q = 0.5
   molar volume            V_m = 40 cm³/mol, the same at both ends

The numbers below are results of this model, not data for the real mixture.

Electrode I sits at the crossover, x_KBr = 0.4. Electrode II sits at x_KBr = 0.6, so δ = 0.20. The derived parameters are s = 1.0 and m = 1.1, which satisfy m² < 4s.

State of the melt at electrode I:

   b_Li = b_K = 5 × 10⁻⁴ cm²/(V s)
   κ = 1.21 S/cm
   t_K = x_K = 0.4,   t_K/x_K = 1

State of the melt at electrode II:

   b_Li = 3.50 × 10⁻⁴ cm²/(V s)
   b_K = 4.50 × 10⁻⁴ cm²/(V s)
   κ = 0.989 S/cm
   t_K = 0.659,   t_K/x_K = 1.10

EMF from (4) and (5), electrode II against electrode I:

   equal-mobility term, (RT/F) ln[(1 − x₀ − δ)/(1 − x₀)] = −34.9 mV
   mobility term, (RT/F) K(δ) = −1.98 mV
   sum, U = −36.9 mV

The second-order estimate −(RT/F) s δ²/2 of the mobility term is −1.72 mV.

Electrode II, in the melt poorer in LiBr, is the negative one. Because K⁺ is the faster cation between the two compositions, t_K/x_K exceeds 1 there and the EMF is larger in magnitude than the equal-mobility value.